**Collisional rf sheath: numerical tests of the current–voltage–thickness law**

The program tests J_i = C ε0 (2e/M)^(1/2) λ^(1/2) V^(3/2) / s^(5/2), where J_i is the ion current density, M the ion mass, λ the constant ion mean free path, V the time-averaged sheath voltage and s the sheath thickness; it finds C = 1.678. A Monte Carlo run asserts the drift speed within 1 % and the mean flux energy within 2.5 %. A time-domain calculation that does not use the phase formulas asserts the law for three sets of inputs, with a largest relative error of 8.8e-7. A nonlocal ion model gives coefficients 8.3, 4.7 and 2.5 % below C at λ/s = 0.04, 0.02 and 0.01 (the last figure carries a small grid error and converges to 2.6 %); its extrapolated limit is asserted within 1 % of C and differs by 0.08 %. At large λ/s the same model is asserted to reach the collision-free coefficient 200/243. In the example, a 200 V sheath at 100 mTorr is 3.67 mm thick by the law, and 3.43 or 3.62 mm in the nonlocal model for ions entering at rest or at the Bohm speed. Ions followed through the oscillating field are asserted to match the predicted transit time and impact energy within 8 %; the differences found are 1.5 % and 4 %.

## Numerical verification

```python
"""Collisional rf sheath with constant ion mean free path.

Result under test (limit lam/s -> 0):
    J_i = C eps0 sqrt(2 e lam / M) V**1.5 / s**2.5
    C   = sqrt(pi) I1**2.5 / I3**1.5
    I_m = integral_0^pi sin(p) g(p)**(m/2) dp,   g = sin(p) - p cos(p)
J_i ion current density, lam ion mean free path, M ion mass, V time-averaged
sheath voltage, s maximum sheath thickness. A = J0/omega is the amplitude of
the displaced charge per area for an rf current density J0 sin(omega t).
x = 0 is the plasma edge, x = s the electrode.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid, trapezoid
from scipy.optimize import brentq

pi, qe, eps0 = np.pi, const.e, const.epsilon_0
rng = np.random.default_rng(12345)


def g(p):
    return np.maximum(np.sin(p) - p * np.cos(p), 0.0)


def integral(f, top=pi):
    return quad(f, 0, top, epsabs=1e-13, epsrel=1e-10, limit=200)[0]


I1 = integral(lambda p: np.sin(p) * g(p)**0.5)
I3 = integral(lambda p: np.sin(p) * g(p)**1.5)
C = np.sqrt(pi) * I1**2.5 / I3**1.5
C_static = (2 / 3) * (5 / 3)**1.5 / np.sqrt(pi)
fund_ratio = 2 * integral(lambda p: np.sin(p) * g(p)**0.5
                          * (p / 2 - np.sin(2 * p) / 4)) / I3
peak_ratio = pi * integral(lambda p: np.sin(p) * g(p)**0.5
                           * (1 - np.cos(p))) / I3


def law_current(coef, V, s, lam, M):
    return coef * eps0 * np.sqrt(2 * qe * lam / M) * V**1.5 / s**2.5


# --- Drift law: ions in a uniform field, stopped by each charge exchange.
# Units: acceleration = 1, mean free path = 1.
n_ion, dt = 5000, 0.004
v = np.zeros(n_ion)
left = rng.exponential(1.0, n_ion)
m1 = m3 = 0.0
samples = 0
for step in range(5000):
    v += dt
    left -= (v - dt / 2) * dt
    hit = left < 0
    v[hit] = 0.0
    left[hit] = rng.exponential(1.0, hit.sum())
    if step >= 1000:
        m1 += v.mean()
        m3 += (v**3).mean()
        samples += 1
drift_mc = m1 / samples
drift_formula = np.sqrt(2 / pi)
energy_mc = 0.5 * m3 / m1
assert abs(drift_mc / drift_formula - 1) < 0.01
assert abs(energy_mc - 1) < 0.025

# --- Density in a slowly varying field: factor 1 + lam E'/(8 E).
# Birth distance = t**2 mean free paths, grad = lam E'/E.
grad = 0.01
inv_speed = integral(lambda t: 2 * np.exp(-t * t)
                     / np.sqrt(2 - grad * t * t), 6.0)
density_slope = (inv_speed / np.sqrt(pi / 2) - 1) / grad
assert abs(density_slope * 8 - 1) < 0.02


# --- Time-domain sheath: the uncovered ion charge q is the coordinate, the
# field is averaged over explicit instants, no phase formula is used.
def time_domain(A, J, lam, M):
    th = (np.arange(800) + 0.5) * pi / 800
    q = np.linspace(0, 2 * A, 2001)
    E = np.maximum(q[:, None] - A * (1 - np.cos(th)), 0) / eps0
    Em = E.mean(axis=1)
    speed = np.sqrt(2 * qe * lam * Em / (pi * M))
    x = cumulative_trapezoid(speed / J, q, initial=0)
    Vt = trapezoid(E, x, axis=0)
    return q, Em, x[-1], Vt.mean(), 2 * (Vt * np.cos(th)).mean(), Vt[0]


worst_law = 0.0
for A, J, lam, mass_u in [(9e-7, 2.0, 3e-4, 40), (3e-7, 0.5, 1e-4, 20),
                          (2e-6, 7.0, 5e-5, 100)]:
    M = mass_u * const.atomic_mass
    q, Em, s, V, V1, Vp = time_domain(A, J, lam, M)
    phase = np.arccos(np.clip(1 - q / A, -1, 1))
    assert np.max(np.abs(Em - A * g(phase) / (pi * eps0))) < 1e-4 * Em[-1]
    worst_law = max(worst_law, abs(law_current(C, V, s, lam, M) / J - 1))
    assert abs(V1 / V / fund_ratio - 1) < 5e-4
    assert abs(Vp / V / peak_ratio - 1) < 5e-4
    # static sheath: no electrons anywhere, field = q / eps0
    xs = cumulative_trapezoid(np.sqrt(2 * qe * lam * q / (pi * M * eps0)) / J,
                              q, initial=0)
    Vs = trapezoid(q / eps0, xs)
    assert abs(law_current(C_static, Vs, xs[-1], lam, M) / J - 1) < 5e-4
assert worst_law < 5e-4

# --- Density close to the plasma edge: n ~ x**(-3/7)
pa, pb = 0.05, 0.10
xa, xb = [integral(lambda p: np.sin(p) * g(p)**0.5 * 1e6, t) for t in (pa, pb)]
edge_slope = -0.5 * np.log(g(pb) / g(pa)) / np.log(xb / xa)
assert abs(edge_slope + 3 / 7) < 0.003


# --- Nonlocal ion kinetics: ions are born at rest along the path and fall
# freely to x. Units: A = J_i = eps0 = e/M = 1.
# r = lam/s, w0 = entry energy / (e V).
def nonlocal_sheath(r, w0=0.0, N=500):
    ph = np.linspace(0, pi, N + 1)
    sn = np.sin(ph)
    sn[-1] = 0.0
    Em = g(ph) / pi
    inv_n = np.sqrt(2 * min(r, 1.0) * Em / pi)
    mask = np.tril(np.ones((N + 1, N), bool), -1)
    old = np.zeros(2)
    for it in range(120):
        x = cumulative_trapezoid(sn * inv_n, ph, initial=0)
        P = cumulative_trapezoid(Em * sn * inv_n, ph, initial=0)
        s, V = x[-1], P[-1]
        lam = r * s
        new = np.array([s, V])
        if np.max(np.abs(new - old) / new) < 1e-8:
            break
        old = new
        root = np.sqrt(np.maximum(P[:, None] - P[None, :], 0))
        far, near = root[:, :-1], root[:, 1:]
        den = np.where(mask, far + near, 1.0)
        dx = np.diff(x)
        # mean birth place in each cell, weighted with 1/speed
        src = x[1:] - dx * (far + 2 * near) / (3 * den)
        gap = np.where(mask, x[:, None] - src, 0.0)
        born = np.where(mask, np.sqrt(2) * dx / den * np.exp(-gap / lam), 0)
        with np.errstate(divide="ignore"):
            direct = np.exp(-x / lam) / np.sqrt(2 * (P + w0 * V))
        inv_n = 1 / (born.sum(axis=1) / lam + direct)
    else:
        raise AssertionError("nonlocal sheath did not converge")
    energy = trapezoid(Em * np.exp(-(s - x) / lam), x)
    energy += w0 * V * np.exp(-s / lam)
    coef = s**2.5 / (np.sqrt(2 * lam) * V**1.5)
    return dict(coef=coef, s=s, V=V, lam=lam, x=x, ph=ph, energy=energy)


ratios, grids = [0.04, 0.02, 0.01], [500, 600, 800]
sols = [nonlocal_sheath(r, N=n) for r, n in zip(ratios, grids)]
devs = [z["coef"] / C - 1 for z in sols]
assert abs(devs[0]) > abs(devs[1]) > abs(devs[2])
# Limit of the nonlocal coefficient, with the leading correction
# -r*(15/56*ln(1/r) + b); the limit and b are both free. This two-point fit
# gives b only roughly: on converged grids b tends to about 1.4.
rr = np.array(ratios[1:])
matrix = np.column_stack([1 + 15 / 56 * rr * np.log(rr), -rr])
C_limit, b_scaled = np.linalg.solve(matrix, [z["coef"] for z in sols[1:]])
assert abs(C_limit / C - 1) < 0.01
assert abs(sols[1]["energy"] / sols[1]["lam"] - 1) < 0.04
r_big = 1e4
free_coef = nonlocal_sheath(r_big)["coef"] * np.sqrt(r_big)
assert abs(free_coef / (200 / 243) - 1) < 5e-3

# --- Worked example: a capacitive rf sheath, illustrative values
freq, p_mtorr, T_gas = 27.12e6, 100.0, 300.0
V, J, Te, mass_u, sigma = 200.0, 2.0, 3.0, 40.0, 1e-18
film, eps_film = 1e-6, 3.9
M = mass_u * const.atomic_mass
omega = 2 * pi * freq
n_gas = p_mtorr * 1e-3 * const.torr / (const.k * T_gas)
lam = 1 / (n_gas * sigma)


def thickness(coef, mfp):
    return (coef * eps0 * np.sqrt(2 * qe * mfp / M) * V**1.5 / J)**0.4


s_law = thickness(C, lam)
A_law = pi * eps0 * I1 * V / (I3 * s_law)
E_wall = A_law / eps0
u_wall = np.sqrt(2 * qe * lam * E_wall / (pi * M))
n_mean = 2 * A_law / (qe * s_law)
w_pi = np.sqrt(n_mean * qe**2 / (eps0 * M))
uB = np.sqrt(qe * Te / M)
n_edge = J / (qe * uB)
debye = np.sqrt(eps0 * Te / (n_edge * qe))
assert u_wall > uB
p_slow = brentq(lambda p: g(p) - pi * (uB / u_wall)**2, 1e-3, pi)
slow_part = integral(lambda p: np.sin(p) * g(p)**0.5, p_slow) / I1
slow_volt = integral(lambda p: np.sin(p) * g(p)**1.5, p_slow) / I3
s_sigma = thickness(C, lam / 1.3)


def corrected(w0):
    s = s_law
    for k in range(20):
        sol = nonlocal_sheath(lam / s, w0, 300)
        s_new = thickness(sol["coef"], lam)
        done = abs(s_new / s - 1) < 1e-5
        s = s_new
        if done:
            return s, sol
    raise AssertionError("thickness did not converge")


s_fin, sol_fin = corrected(0.0)
w_entry = Te / (2 * V)
s_ent, sol = corrected(w_entry)
fine = nonlocal_sheath(lam / s_ent, w_entry, 600)
assert abs(fine["coef"] / sol["coef"] - 1) < 5e-3
A_ent = V * eps0 * sol["s"] / (s_ent * sol["V"])
energy_pred = sol["energy"] / sol["V"] * V
transit_pred = 2 * A_ent / J

# Ions followed through the oscillating field of this sheath
xg = sol["x"] * s_ent / sol["s"]
qg = 1 - np.cos(sol["ph"])
n_ion, dt = 4000, 1 / (80 * freq)
x = np.zeros(n_ion)
v = np.full(n_ion, uB)
left = rng.exponential(lam, n_ion)
th = rng.uniform(0, 2 * pi, n_ion)
times, energies = [], []
for step in range(1, 30001):
    field = A_ent / eps0 * np.maximum(np.interp(x, xg, qg) - 1 + np.cos(th), 0)
    v += qe / M * field * dt
    x += v * dt
    left -= v * dt
    th += omega * dt
    out = x >= s_ent
    if out.any():
        times.extend([step * dt] * int(out.sum()))
        energies.extend(0.5 * M * v[out]**2 / qe)
        keep = ~out
        x, v, left, th = x[keep], v[keep], left[keep], th[keep]
        if x.size == 0:
            break
    hit = left < 0
    v[hit] = 0.0
    left[hit] = rng.exponential(lam, hit.sum())
assert x.size < 0.005 * n_ion
times = np.array(times + [step * dt] * x.size)
energies = np.array(energies)
transit_mc, transit_err = times.mean(), times.std() / np.sqrt(times.size)
energy_ion = energies.mean()
energy_err = energies.std() / np.sqrt(energies.size)
assert abs(transit_mc / transit_pred - 1) < 0.08
assert abs(energy_ion / energy_pred - 1) < 0.08

print(f"I1, I3 = {I1:.5f}, {I3:.5f}")
print(f"C for mean voltage = {C:.4f}")
print(f"C static sheath = {C_static:.4f}; rf/static = {C / C_static:.3f}")
print(f"V1/V, Vpeak/V = {fund_ratio:.4f}, {peak_ratio:.4f}")
print(f"C for fundamental amplitude V1 = {C / fund_ratio**1.5:.4f}")
print(f"C for peak voltage = {C / peak_ratio**1.5:.4f}")
print(f"drift speed, Monte Carlo / formula = {drift_mc / drift_formula:.4f}")
print(f"mean flux energy / (e E lam), Monte Carlo = {energy_mc:.4f}")
print(f"density gain / (lam E'/E) = {density_slope:.4f} (1/8 = {1 / 8:.4f})")
print(f"time-domain test, worst relative error of law = {worst_law:.1e}")
print(f"edge density exponent = {edge_slope:.4f} (-3/7 = {-3 / 7:.4f})")
for r, d in zip(ratios, devs):
    print(f"nonlocal C at lam/s = {r:.2f}: {C * (1 + d):.4f} ({100 * d:+.2f} %)")
print(f"nonlocal C extrapolated to lam/s = 0: {C_limit:.4f} "
      f"({100 * (C_limit / C - 1):+.2f} %), b = {b_scaled / C_limit:.2f}")
print(f"collision-free coefficient = {free_coef:.4f}; 200/243 = {200 / 243:.4f}")
print(f"Input: {freq / 1e6:.2f} MHz, {p_mtorr:.0f} mTorr, {T_gas:.0f} K")
print(f"Input: V = {V:.0f} V, J_i = {J / 10:.2f} mA/cm2, Te = {Te:.1f} eV")
print(f"Input: ion {mass_u:.0f} u, cross-section {sigma * 1e4:.1e} cm2")
print(f"gas density = {n_gas * 1e-6:.3e} cm^-3")
print(f"mean free path = {lam * 1e3:.4f} mm")
print(f"thickness from law = {s_law * 1e3:.3f} mm; lam/s = {lam / s_law:.4f}")
print(f"displaced charge amplitude A = {A_law * 1e5:.4f} nC/cm2")
print(f"rf current amplitude J0 = {A_law * omega / 10:.2f} mA/cm2")
print(f"mean field at electrode = {E_wall / 1e5:.4f} kV/cm")
print(f"V1, Vpeak = {fund_ratio * V:.1f}, {peak_ratio * V:.1f} V")
print(f"ion drift speed at electrode = {u_wall / 1e3:.3f} km/s")
print(f"local impact energy e lam E = {lam * E_wall:.2f} eV")
print(f"mean ion density = {n_mean * 1e-6:.3e} cm^-3")
print(f"omega_pi/omega = {w_pi / omega:.4f}")
print(f"omega lam/u at electrode = {omega * lam / u_wall:.2f} rad")
print(f"J_i/J0 = {J / (A_law * omega):.4f}")
print(f"Bohm speed = {uB / 1e3:.3f} km/s; Te/(eV) = {Te / V:.4f}")
print(f"edge Debye length = {debye * 1e3:.3f} mm; /s = {debye / s_law:.3f}")
print(f"part with drift below Bohm speed: {100 * slow_part:.1f} % of s, "
      f"{100 * slow_volt:.2f} % of V")
print(f"thickness, finite lam/s = {s_fin * 1e3:.3f} mm "
      f"({100 * (s_fin / s_law - 1):+.2f} %)")
print(f"thickness, also Bohm entry = {s_ent * 1e3:.3f} mm "
      f"({100 * (s_ent / s_law - 1):+.2f} %)")
print(f"thickness, cross-section +30 % = {s_sigma * 1e3:.3f} mm "
      f"({100 * (s_sigma / s_law - 1):+.2f} %)")
print(f"transit 2A/J_i = {transit_pred * 1e6:.3f} us; followed ions "
      f"{transit_mc * 1e6:.3f} +- {transit_err * 1e6:.3f} us")
print(f"impact energy, nonlocal = {energy_pred:.2f} eV; followed ions "
      f"{energy_ion:.2f} +- {energy_err:.2f} eV")
print(f"collision-free arrivals exp(-s/lam) = {np.exp(-s_ent / lam):.1e}")
print(f"SiO2 film {film * 1e6:.0f} um, eps_r {eps_film}: rf field "
      f"{E_wall / eps_film / 1e8:.2e} MV/cm, "
      f"rf drop {E_wall / eps_film * film:.4f} V")
print("ALL CHECKS PASSED")
```

Output:

```
I1, I3 = 1.94858, 3.15279
C for mean voltage = 1.6781
C static sheath = 0.8093; rf/static = 2.074
V1/V, Vpeak/V = 1.2792, 2.4910
C for fundamental amplitude V1 = 1.1598
C for peak voltage = 0.4268
drift speed, Monte Carlo / formula = 0.9977
mean flux energy / (e E lam), Monte Carlo = 0.9972
density gain / (lam E'/E) = 0.1257 (1/8 = 0.1250)
time-domain test, worst relative error of law = 8.8e-07
edge density exponent = -0.4286 (-3/7 = -0.4286)
nonlocal C at lam/s = 0.04: 1.5390 (-8.29 %)
nonlocal C at lam/s = 0.02: 1.6001 (-4.65 %)
nonlocal C at lam/s = 0.01: 1.6367 (-2.47 %)
nonlocal C extrapolated to lam/s = 0: 1.6794 (+0.08 %), b = 1.31
collision-free coefficient = 0.8231; 200/243 = 0.8230
Input: 27.12 MHz, 100 mTorr, 300 K
Input: V = 200 V, J_i = 0.20 mA/cm2, Te = 3.0 eV
Input: ion 40 u, cross-section 1.0e-14 cm2
gas density = 3.219e+15 cm^-3
mean free path = 0.3107 mm
thickness from law = 3.666 mm; lam/s = 0.0848
displaced charge amplitude A = 0.0938 nC/cm2
rf current amplitude J0 = 15.98 mA/cm2
mean field at electrode = 1.0594 kV/cm
V1, Vpeak = 255.8, 498.2 V
ion drift speed at electrode = 7.109 km/s
local impact energy e lam E = 32.91 eV
mean ion density = 3.194e+09 cm^-3
omega_pi/omega = 0.0693
omega lam/u at electrode = 7.45 rad
J_i/J0 = 0.0125
Bohm speed = 2.690 km/s; Te/(eV) = 0.0150
edge Debye length = 0.189 mm; /s = 0.052
part with drift below Bohm speed: 11.7 % of s, 1.74 % of V
thickness, finite lam/s = 3.426 mm (-6.55 %)
thickness, also Bohm entry = 3.619 mm (-1.27 %)
thickness, cross-section +30 % = 3.478 mm (-5.11 %)
transit 2A/J_i = 0.946 us; followed ions 0.960 +- 0.003 us
impact energy, nonlocal = 30.38 eV; followed ions 31.56 +- 0.45 eV
collision-free arrivals exp(-s/lam) = 8.7e-06
SiO2 film 1 um, eps_r 3.9: rf field 2.72e-04 MV/cm, rf drop 0.0272 V
ALL CHECKS PASSED
```
